The Lowest Bound State at the Crossing of Two Wires

**Problem**

Two straight wires of equal width w lie in a plane and cross at right angles. An electron of mass m moves freely where |x| < w/2 or |y| < w/2, and its wave function ψ vanishes on the walls. There is no other potential. The four arms run to infinity without end walls. Far out in an arm, the lowest transverse mode costs the energy

E1 = ħ²π²/(2mw²),

which is the first propagation threshold.

(a) Estimate the lowest energy E by scaling, and decide whether it lies below E1.
(b) Compute ε = E/E1, and find how the state is shared between the crossing and the arms.
(c) Put the result into meV for 30 nm wires in a silicon quantum well, and size what the model leaves out.

**First estimate by scaling**

The only length is w, so every energy is a pure number times E1. To find the size of that number, place the electron in a closed square box of side L. Its lowest energy is

2ħ²π²/(2mL²) = 2(w/L)² E1.

The central square of the crossing has L = w and gives 2E1, which is above threshold. A larger square fits if it is turned by 45°. The forbidden regions have |x| ≥ w/2 and |y| ≥ w/2, hence |x| + |y| ≥ w. The diamond |x| + |y| < w therefore lies wholly inside the cross and touches the walls at the four corners. Its side is L = √2 w, so its lowest energy is

2(1/2)E1 = E1.

The diamond state, continued by zero, is an allowed trial function for the cross, so E ≤ E1. Equality is impossible: the trial function would then minimize the energy and would have to solve the Schrödinger equation everywhere, but it has a kink along the edge of the diamond. Hence E < E1.

This energy belongs to a true bound state. Cut the cross at the four mouths of the central square and leave ψ free on the cuts, which can only lower the energies. Each separate arm then has a spectrum that starts at E1, while the finite square has discrete levels. Below E1 the cross can thus have only discrete, normalizable states.

The estimate is ε ≈ 1, with the true value lower. The arms are open in the geometrical sense, and a classical particle could leave at any energy. A quantum particle below E1 finds no propagating mode in any arm.

**Exact solution: the field in each region**

Measure length in units of w/π, with X = πx/w and Y = πy/w, and energy in units of E1. The equation becomes −∇²ψ = εψ, and the mouths lie at X = ±π/2 and Y = ±π/2.

The lowest state has no sign change and is nondegenerate. It is therefore even in X, even in Y, and unchanged when X and Y are exchanged. The transverse modes needed are even and vanish on the walls:

φ_n(Y) = √(2/π) cos nY, n = 1, 3, 5, …

They are normalized on −π/2 < Y < π/2. In the right-hand arm,

ψ = Σ a_n φ_n(Y) exp[−κ_n(X − π/2)], κ_n = √(n² − ε).

Each term gives n² − κ_n² = ε, as required. For ε < 1 every κ_n is real, so every term decays.

By symmetry all four mouths carry the same profile Σ a_n φ_n. In the central square the field with these boundary values is

ψ = Σ a_n [φ_n(Y) cosh κ_nX + φ_n(X) cosh κ_nY]/cosh(κ_nπ/2).

At X = π/2 the second term vanishes, because cos(nπ/2) = 0 for odd n, and the first gives Σ a_n φ_n(Y). Thus ψ is continuous. The field is unique, since the closed square has no level below ε = 2.

**Matching the slopes**

Let s_n = sin(nπ/2) = ±1 and t_n = tanh(κ_nπ/2). Since φ_n′(π/2) = −√(2/π) n s_n, the slope ∂ψ/∂X just inside the square is

Σ a_n [κ_n t_n φ_n(Y) − √(2/π) n s_n cosh κ_nY/cosh(κ_nπ/2)].

Just outside, in the arm, it is −Σ a_n κ_n φ_n(Y). Inside minus outside must vanish:

Σ a_n [κ_n(1 + t_n)φ_n(Y) − √(2/π) n s_n cosh κ_nY/cosh(κ_nπ/2)] = 0.

To project this on φ_m, an integral of cos mY cosh κY is needed. Differentiation shows that

d/dY [m sin mY cosh κY + κ cos mY sinh κY] = (m² + κ²) cos mY cosh κY,

because the two terms in sin mY sinh κY cancel. Between −π/2 and π/2 the cosine term vanishes at both ends, and the sine term contributes equally from each, so

∫ cos mY cosh κY dY = 2m s_m cosh(κπ/2)/(m² + κ²).

With κ_n² = n² − ε, the two factors √(2/π) and the 2 combine to 4/π. The condition becomes Σ_n M_mn a_n = 0, where

M_mn = κ_m(1 + t_m)δ_mn − (4/π) s_m s_n mn/(m² + n² − ε).

**Why a finite number of modes gives an upper bound**

Consider Q = ∫(|∇ψ|² − εψ²) over the whole cross, for the field built from any amplitudes a_n. Integrate by parts in the square and in each arm. The area terms vanish because −∇²ψ = εψ in each piece. The outward normal at the right-hand mouth is +X for the square and −X for the arm, so each mouth contributes ∫ψ (slope inside − slope outside) dY = aᵀMa. Therefore

Q = 4aᵀMa.

If a truncated matrix satisfies Ma = 0 at some ε, then Q = 0 there. The mean energy of this trial field equals ε, so ε is an upper bound to the lowest energy. Conversely, below the true lowest energy Q is positive for every field, so M has no zero eigenvalue there. The first root of the full matrix is the lowest state.

Next let ε vary at fixed a. The change χ = ∂ψ/∂ε vanishes at the mouths, and

dQ/dε = −∫ψ² + 2∫(∇ψ·∇χ − εψχ).

Integrating the last term by parts in each piece gives zero, since χ vanishes on all its boundaries. Hence

∫ψ² = −4aᵀ(dM/dε)a.

The eigenvalues of M therefore fall as ε rises. Adding modes cannot raise the lowest eigenvalue, so it cannot raise the first root either.

The threshold limit gives a second proof of binding. As ε → 1, κ_1 → 0 and

M_11 → −(4/π)/(1 + 1 − 1) = −4/π = −1.273.

Slightly below threshold Q is thus already negative for a normalizable trial field.

**The number**

With the first mode alone, M_11 = 0 reads

√(1 − ε) [1 + tanh(π√(1 − ε)/2)] = 4/[π(2 − ε)].

At ε = 0.6812 the square root is 0.5646 and the hyperbolic tangent is 0.710. The left side is 0.5646 × 1.710 = 0.965, and the right side is 1.2732/1.3188 = 0.965. One mode therefore gives ε ≤ 0.6812.

More modes give these bounds, rounded upward:

2 modes: 0.6687
4 modes: 0.6633
16 modes: 0.6602
256 modes: 0.6597

The slow final approach comes from the corners. The free region around each corner spans the angle 3π/2, and the leading solution vanishing on both walls is r^(2/3) sin(2θ/3). At a distance t from the end of a mouth the profile thus varies as t^(2/3), and its mode amplitudes fall as n^(−5/3). In Q a mode has weight of order n, so the modes omitted beyond N contribute roughly

Σ n · n^(−10/3) = Σ n^(−7/3) ∼ N^(−4/3).

The computed energies show an exponent of 1.333. Doubling N from 128 to 256 lowers ε by 0.000021. The remaining error is this step divided by 2^(4/3) − 1 = 1.520, or 0.000014, which gives

ε = 0.6596, E = 0.660 E1.

A finite-difference solution of the cross, which uses no modes, gives 0.66404, 0.66145 and 0.66036 with 24, 48 and 96 steps per width. Removing the errors proportional to h^(4/3) and h², with h the step, gives 0.6596 again. On the coarsest of these meshes, moving artificial end walls from 4w to 6w from the centre changes ε by about −1 × 10⁻⁶. The state does not rely on distant walls.

**Where the electron is**

Each arm holds Σ a_n²/(2κ_n), because the modes are orthogonal and ∫exp(−2κ_nX)dX = 1/(2κ_n) from the mouth outward. Dividing the sum over four arms by the total norm found above leaves 0.666 of the probability in the central square and about 0.083 in each arm. The finite-difference state also has 0.666 in the square.

Far from the crossing the first mode dominates, with κ_1 = √(1 − 0.6596) = 0.583. The amplitude falls by a factor e over w/(πκ_1) = 0.55w. At the mouth a_3/a_1 = −0.09. Near the wall cos 3Y is negative, so this admixture raises the profile there and lowers it on the axis: the wave spreads towards the corners.

**A second case: opposite signs in the two wires**

Keep ψ even in X and in Y, but let it change sign when X and Y are exchanged. The profiles at the mouths of the vertical wire are then −Σ a_n φ_n, and the second term of M changes sign. That term is now +C, with

C_mn = (4/π)∫₀^∞ (s_m m e^(−m²τ))(s_n n e^(−n²τ)) e^(ετ) dτ.

Hence aᵀCa is an integral of a square and cannot be negative. The diagonal term is positive for ε < 1, so M has no zero eigenvalue and this symmetry class has no bound state below threshold. Within the even-even states, binding requires the waves in the two wires to join with the same sign.

**Comparison of estimate and solution**

The diamond gives the right scale and proves binding, but its energy is 52% above the exact one, and it gives no value for the binding energy E1 − E. It forces ψ to zero along lines where the cross has no wall. Removing those artificial walls lowers ε from 1 to 0.66. Read backwards, the scaling law assigns the state an effective square of side √(2/0.6596) w = 1.74w, against 1.41w for the diamond. The one-mode solution includes the tails and is 3.3% too high in energy, which makes the binding energy 6% too small.

Whether the state is strictly bound depends on what lies far out in the arms. If one arm widens, many decay lengths away, to a width w′, its threshold there is (w/w′)²E1. For w′ > w/√0.6596 = 1.23w this lies below the level. The electron can then tunnel out, and the bound state becomes a resonance of finite lifetime.

**Silicon wires**

Take w = 30 nm and the in-plane mass 0.19 m_e, a rough value for the two lowest valleys of a strained silicon well between SiGe barriers. Energies are counted from the vertical confinement level, assumed equal everywhere. With ħ²/(2m_e) = 38.1 meV nm²,

E1 = 38.1π²/(0.19 × 30²) = 2.20 meV,
E = 0.6596 × 2.20 = 1.45 meV,
E1 − E = 0.75 meV, or 8.7 K.

The amplitude decay length is 16 nm.

One assumption that real devices plainly break is the hard wall. Replace it by the potential V0 F(x)F(y), with V0 = 50 meV and F(x) = 1/{1 + exp[(w/2 − |x|)/s]}, and hold w and V0 fixed. For a sharp step, s → 0, the threshold falls to about 1.7 meV and the level to about 1.1 meV. Their ratio, taken before rounding, is 0.67, close to the hard-wall value, and the binding is 0.57 meV. For s = 3 nm the threshold rises to 4.08 meV and the level to 2.05 meV. The ratio drops to 0.50 and the binding grows to 2.03 meV. Halving the mesh step changes either binding by less than 0.01 meV. The soft arm is effectively narrower: its potential reaches 4.08 meV about 7 nm inside the nominal wall. This raises the threshold, but hard walls moved inward alike would leave the ratio at 0.66. The ratio drops because the crossing narrows less than the arms: on the line x = y, the product F(x)F(y) brings the potential to 4.08 meV only where |x| is within 3 nm of w/2. The effect depends on the product form chosen here: with the smaller of F(x) and F(y) in place of their product, the ratio rises to about 0.77. In wires defined by gates, the softness is set largely by the depth of the well below the gates, often tens of nanometres, so even 3 nm is steep. The ratio 0.66 thus belongs to walls much sharper than 3 nm and should not be carried over to gate-defined wires.

Disorder can be just as serious for a single electron. A mobility of 5 × 10⁵ cm²/Vs, a high-quality value, with a quantum lifetime taken as one tenth of the transport lifetime, gives a disorder scale ħ/τ of 0.12 meV. That figure belongs to a filled electron gas, which screens the charged defects, and it does not give the shift of a bound level in otherwise empty wires. There, one elementary charge 50 nm above the crossing, with silicon on all sides and no gate to screen it, changes the potential by 2.5 meV at the crossing, by about 2.3 meV averaged over the bound state, and by nothing far out in the arms. If the charge repels the electron, the level rises by about 2.3 meV while the threshold far out stays at E1. The rise exceeds the binding of 0.75 meV, so the level ends about 1.5 meV above E1 and is no longer strictly bound. The local threshold, E1 plus the potential of the charge, drops below the level about 60 nm along an arm, and beyond that point the electron can escape. If a charge above the crossing attracts the electron, it deepens the level instead. The remaining single-electron effects estimated here are smaller. A width error of 1 nm shifts the threshold by 0.15 meV, and a rough valley splitting is 0.1 meV. At 0.1 K, kT is 0.009 meV. The higher valleys, with anisotropic in-plane mass, lie roughly 150 to 190 meV up from strain alone for barriers with 25 to 30% germanium, and nonparabolicity enters at the level of 10⁻³. Repulsion from a second electron has the scale 4.1 meV, well above the binding, so the result describes one electron in otherwise empty wires. Image forces from patterned gates are not included or sized. The numerical output below lists most of the values used.

Table of computed values

```
MODEL (energies in E1)
M_11 at threshold: -1.27324
upper bound,   1 modes: 0.681191
upper bound,   2 modes: 0.668646
upper bound,   4 modes: 0.663247
upper bound,   8 modes: 0.661056
upper bound,  16 modes: 0.660182
upper bound,  32 modes: 0.659835
upper bound,  64 modes: 0.659697
upper bound, 128 modes: 0.659642
upper bound, 256 modes: 0.659621
observed convergence exponent: 1.333
extrapolated eps, modes: 0.65961
change from previous extrapolation: 5.8e-10
finite differences, w/h = 24: 0.66404
finite differences, w/h = 48: 0.66145
finite differences, w/h = 96: 0.66036
extrapolated eps, differences: 0.65961
shift, arm ends moved 4w to 6w: -1.3e-06
kappa_1 (units pi/w): 0.5834
amplitude ratio a_3/a_1: -0.0895
probability in square, modes: 0.6662
probability in square, differences: 0.6661
EXAMPLE: strained Si well, rough inputs
width: 30 nm; mass: 0.19 m_e
threshold E1: 2.199 meV
bound level: 1.450 meV
binding: 0.749 meV = 8.69 K
amplitude decay length: 16.4 nm
NEGLECTED EFFECTS
wall height: 50 meV; softness: 3 nm
sharp wall, threshold: 1.715 meV
sharp wall, level: 1.147 meV
sharp wall, level/threshold: 0.669
sharp wall, binding: 0.568 meV
sharp wall, binding mesh shift: -0.007 meV
soft wall, threshold: 4.081 meV
soft wall, level: 2.054 meV
soft wall, level/threshold: 0.503
soft wall, binding: 2.027 meV
soft wall, binding mesh shift: 0.008 meV
mobility: 5e+05 cm2/Vs
hbar/tau, transport: 0.0122 meV
hbar/tau, quantum (ratio 10): 0.122 meV
E1 shift for 1 nm width error: 0.147 meV
kT at 0.1 K: 0.0086 meV
valley splitting (input): 0.1 meV
higher valleys (input): 150 meV above
nonparabolicity (input): 0.5 /eV
nonparabolicity times E1: 1.1e-03
relative permittivity (input): 11.7
second-electron repulsion scale: 4.10 meV
```
